# Supercell stress and membrane tension of stretched graphene: a referee's comment

**The argument under review.** A graphene sheet is stretched by 1 % along its armchair direction at fixed width, in a periodic cell 20 Å high. The calculation gives an in-plane stress $\sigma_{xx}=1.58$ GPa, which the argument reports as the stress of graphene at this strain. With a cell height of 40 Å the same sheet gives 0.79 GPa. The argument concludes that the first cell had too little vacuum and proposes to enlarge the cell until the stress settles. Will it settle, and at what value?

## What the stress refers to

Let $E$ be the energy per cell, $A=L_xL_y$ the in-plane area and $L$ the full cell height normal to the sheet, so that $V=AL$. For a tilted third cell vector, $L$ still means $V/A$. Let $\eta_{xx}$ be a small additional strain, measured from the already stretched state. With tension counted positive, the cell stress is

$$\sigma_{xx}=\frac1V\frac{\partial E}{\partial\eta_{xx}}=\frac{1}{L}\left(\frac1A\frac{\partial E}{\partial\eta_{xx}}\right).$$

Suppose that the sheet and its periodic images no longer interact. Adding vacuum then changes neither $E$ nor its in-plane strain derivative, and the bracket is independent of $L$. Call it

$$N_{xx}=\frac1A\frac{\partial E}{\partial\eta_{xx}}=L\,\sigma_{xx}.$$

The stress therefore falls as $1/L$ and tends to zero. The proposed convergence study would end at zero for any strain, because it spreads the response of one sheet over an ever larger volume.

The unit follows from $1\ \text{GPa}\times1\ \text{Å}=10^9\ \text{N/m}^2\times10^{-10}\ \text{m}=0.1$ N/m. The two disputed results become

$$1.5845\times20\times0.1=3.169\ \text{N/m},\qquad 0.7921\times40\times0.1=3.168\ \text{N/m}.$$

They describe the same sheet in the same state. To carry a stress from one cell to another with decoupled images, one uses $\sigma_2=\sigma_1L_1/L_2$.

## Why newtons per metre is the natural unit

The product $L\sigma_{xx}$ has a direct mechanical meaning. Write the energy as a function of the cell length $L_x$ and the Cartesian atomic coordinates $x_i$. A uniform strain multiplies all of them by $1+\eta_{xx}$, so the chain rule gives

$$\frac{\partial E}{\partial\eta_{xx}}=L_x\left.\frac{\partial E}{\partial L_x}\right|_{x_i}+\sum_i x_i\frac{\partial E}{\partial x_i}.$$

If the atoms are relaxed, every $\partial E/\partial x_i$ vanishes. Division by $A=L_xL_y$ leaves

$$N_{xx}=\frac{1}{L_y}\left.\frac{\partial E}{\partial L_x}\right|_{x_i}.$$

Increasing $L_x$ with the atoms held in place opens the sheet along the cell boundary and nowhere else. The derivative is the force needed to open that cut, and $L_y$ is the length of the cut. Thus $N_{xx}$ is a membrane tension, a force per length of edge, and no thickness enters it.

For the 20 Å cell, opening the cut gives 3.169 N/m, in agreement with the uniform strain of the whole cell.

The condition on the atomic forces matters. Stretching graphene along the armchair direction leaves one internal coordinate free, the length $d$ of the bonds parallel to $x$. The four atoms of the rectangular cell lie at $x=0,\ d,\ L_x/2,\ L_x/2+d$. Let $g$ be the energy derivative with respect to the coordinate of the second atom. By symmetry the four derivatives are $-g,\ g,\ -g,\ g$, and

$$\sum_i x_i\frac{\partial E}{\partial x_i}=dg-\frac{L_x}{2}g+\left(\frac{L_x}{2}+d\right)g=2dg.$$

If the atoms merely follow the applied strain, $d=1.4318$ Å, whereas the relaxed value is 1.4282 Å. The bond is too long, so the energy rises with $d$ and $g>0$. Uniform strain must then give a larger value than this cut, which passes through the oblique bonds, by $2dg/A$. The calculation gives 3.40 N/m against 2.45 N/m. The order depends on the place of the cut. To cut the parallel bonds instead, place the first atom at $x=L_x$. The sum becomes $(2d-L_x)g<0$, and the cut gives the larger value. None of these values is the tension of the relaxed sheet, and multiplying by $L$ does not repair a missing relaxation.

## The model behind the numbers

The values come from the Xu–Wang–Chan–Ho tight-binding model for carbon, with $s$ and $p$ orbitals and a many-body repulsion. Its interactions end at 2.6 Å, so periodic images are coupled here by an added attraction $-C_6/r^6$ alone. This uses the D2 carbon coefficient, $C_6=18.137$ eV Å⁶, with unit scaling and no damping, and it acts between images but not within the sheet. The model leaves out self-consistent charge redistribution, temperature and zero-point motion. Its numbers illustrate the conversion and are not a measurement.

The unstrained lattice constant is 2.4554 Å, where both in-plane tensions are below 0.002 N/m in magnitude. On a coarser k mesh, placed unevenly around the Dirac points, the same unstrained sheet shows false tensions of about $+0.027$ and $-0.027$ N/m along the two axes. Sampling therefore needs its own check, separate from the choice of height. For the stretched sheet, doubling the final mesh in both directions changes $N_{xx}$ by 0.0014 N/m, or 0.04 %.

## When the product is not yet constant

The $1/L$ law assumes decoupled images. For the attraction used here the correction can be found explicitly when $L$ is large compared with the atomic spacing, so that a neighbouring sheet may be treated as a continuous plane of $\rho$ atoms per area. One atom at distance $z$ from such a plane has the energy

$$-C_6\rho\int_0^\infty\frac{2\pi r\,dr}{(r^2+z^2)^3}=-\pi\rho C_6\int_{z^2}^{\infty}\frac{du}{u^3}=-\frac{\pi\rho C_6}{2z^4},$$

with $u=r^2+z^2$. Multiplication by $\rho$ gives the energy per area of a pair of sheets. The images lie at $z=\pm mL$ with $m=1,2,\dots$. The two signs give a factor 2, and sharing each pair between two sheets gives a factor ½. Hence

$$\frac{E_{\rm img}}{A}=-\frac{\pi\rho^2C_6}{2L^4}\sum_{m=1}^{\infty}\frac1{m^4}=-\frac{K}{L^4},\qquad K=\frac{\pi\,\zeta(4)\,\rho^2C_6}{2},$$

where $\zeta(4)=\pi^4/90$.

In-plane strain keeps the number $n$ of atoms per cell fixed, so $\rho=n/A$ and $K\propto1/A^2$. The energy $E_{\rm img}=-AK/L^4$ is then proportional to $-1/A$. Since $\partial A/\partial\eta_{xx}=A$, the derivative of $-1/A$ is $+1/A$, which gives $\partial E_{\rm img}/\partial\eta_{xx}=+AK/L^4$. After division by $A$,

$$L\sigma_{xx}=N_{xx}^{\infty}+\frac{K}{L^4},$$

where $N_{xx}^{\infty}$ belongs to the isolated sheet. The sign is reasonable: stretching dilutes the atoms, weakens the attraction and so costs energy.

For the stretched sheet $\rho=4/10.547=0.3793$ Å⁻² and $K=4.435$ eV Å². At $L=5$ Å the correction is $4.435/625=0.00710$ eV/Å². With 1 eV/Å² = 16.02 N/m this is 0.114 N/m, and the explicit lattice sum agrees to about 0.2 %. The heights compare as follows.

| $L$ (Å) | $\sigma_{xx}$ (GPa) | $L\sigma_{xx}$ (N/m) |
|---|---|---|
| 5 | 6.5640 | 3.2820 |
| 10 | 3.1756 | 3.1756 |
| 20 | 1.5845 | 3.1690 |
| 40 | 0.7921 | 3.1685 |

On the same k mesh the isolated sheet has 3.1685 N/m. The product is 3.6 % too high at 5 Å and 0.2 % too high at 10 Å, relative to that value. The quantity to converge with height is thus the product, not the stress. For a real sheet at 5 Å, orbital overlap may also matter and the $-C_6/r^6$ attraction may need damping. This model omits both.

The normal stress behaves differently. Here the strain changes $L$, with $\partial L/\partial\eta_{zz}=L$, so

$$\sigma_{zz}=\frac{1}{AL}\,L\frac{\partial}{\partial L}\left(-\frac{AK}{L^4}\right)=\frac{4K}{L^5}.$$

It falls from 0.91 GPa at 5 Å to 0.028 GPa at 10 Å. It measures the pull between images, and $L\sigma_{zz}$ is not a tension of the sheet.

**A case where the product fails.** Let the sheet carry a charge $s$ per area, neutralized by a uniform background filling the cell. Averaged over the plane, the field above the sheet is $(s/2\varepsilon_0)(1-2z/L)$ for $0<z<L$. Its energy per area is

$$\frac{\varepsilon_0}{2}\,\frac{s^2}{4\varepsilon_0^2}\int_0^L\left(1-\frac{2z}{L}\right)^2dz=\frac{s^2}{8\varepsilon_0}\,\frac L3=\frac{s^2L}{24\varepsilon_0}.$$

At fixed charge per cell $s\propto1/A$, so the energy per cell is proportional to $+1/A$, and this term adds $-s^2L/(24\varepsilon_0)$ to $L\sigma_{xx}$. This negative term grows in magnitude in proportion to $L$, so the product falls without bound and has no limit. The conversion must not be applied to such a cell without first removing the background term.

## Two further corrections to the argument

**The height is not the gap.** One might subtract a layer thickness $t$ and multiply by the empty space. Since the stress was divided by the full volume, this gives

$$\sigma_{xx}(L-t)=N_{xx}\left(1-\frac tL\right).$$

With $t=3.35$ Å the result is 2.64 N/m at 20 Å and 2.90 N/m at 40 Å. These are 17 % and 8 % below the tension, and they still depend on the cell.

**A stress in GPa can be quoted if a thickness is declared.** Then $\sigma_t=N_{xx}/t=L\sigma_{xx}/t$. For the value $t=3.35$ Å used above, taken here as a declared convention, $3.1685/(3.35\times0.1)=9.46$ GPa. This number is independent of the cell height, but it carries the chosen $t$. It would be too strong to say that only N/m has meaning. What has no meaning for the sheet is a stress in GPa with neither $L$ nor $t$ stated.

## What may be called a material property

The tension itself depends on the strain. The material property is the relation between the two, or its slope. Here $N_{xx}/0.01=317$ N/m is the stiffness at fixed width, averaged between zero and 1 % strain. Holding the width also requires a transverse tension $N_{yy}=0.963$ N/m, or 96 N/m per unit strain.

If the width were free, $N_{yy}$ would vanish. In linear elasticity the hexagonal sheet is isotropic in its plane, with $N_{xx}=C_{11}\varepsilon_{xx}+C_{12}\varepsilon_{yy}$ and $N_{yy}=C_{12}\varepsilon_{xx}+C_{11}\varepsilon_{yy}$. Setting $N_{yy}=0$ gives $\varepsilon_{yy}=-(C_{12}/C_{11})\varepsilon_{xx}$, and therefore

$$\frac{N_{xx}}{\varepsilon_{xx}}=C_{11}-\frac{C_{12}^2}{C_{11}}\approx317-\frac{96^2}{317}\approx288\ \text{N/m}.$$

This is a linear estimate of the two-dimensional Young's modulus within the model, taken from values at 1 % strain.

The distinction has a practical effect on cell optimization. A stopping threshold in GPa permits a tension proportional to $L$, and hence a residual strain $\varepsilon\approx\sigma L/C_{11}$ when the width is fixed. A reading of 1 GPa means 1 N/m at $L=10$ Å and 2 N/m at $L=20$ Å. The linear estimates are $1/317=0.32$ % and $2/317=0.63$ %. Solving for the strain of the isolated sheet gives 0.313 % and 0.628 %. The taller cell accepts twice the strain at the same nominal threshold.

**Requested revision.** The manuscript should replace "the stress of graphene is 1.58 GPa" by "the membrane tension at 1 % armchair strain and fixed width is 3.17 N/m in this model". It should state the cell height used for the conversion and show that the product, rather than the stress, has converged. The numerical output below gives the values for all four heights.

## Numbers as computed

```
equilibrium lattice constant: 2.4554 angstrom
equilibrium bond length: 1.4176 angstrom
tension at zero strain: N_xx = -0.00005 N/m, N_yy = -0.00078 N/m
same on uneven 10 x 16 k mesh: N_xx = 0.02714 N/m, N_yy = -0.02664 N/m
applied armchair strain, fixed width: 1.0 %
stretched cell length Lx: 4.2954 angstrom
cell width Ly: 2.4554 angstrom
cell area: 10.5470 angstrom^2
relaxed bond along x: 1.4282 angstrom
unrelaxed bond along x: 1.4318 angstrom
C6 coefficient: 18.137 eV angstrom^6
atom density: 0.3793 per angstrom^2
image constant K: 4.4352 eV angstrom^2
isolated sheet N_xx: 3.1685 N/m
isolated sheet N_yy: 0.9634 N/m
N_xx / strain: 316.9 N/m
L = 5 angstrom: sigma_xx = 6.5640 GPa, sigma_yy = 2.1536 GPa
  sigma_zz = 9.091e-01 GPa
  sigma_xx*L = 3.2820 N/m, sigma_yy*L = 1.0768 N/m
  image part of N_xx: sum 1.135e-01 N/m, formula 1.137e-01 N/m
  sigma_xx*(L - 3.35 angstrom) = 1.0831 N/m
L = 10 angstrom: sigma_xx = 3.1756 GPa, sigma_yy = 0.9704 GPa
  sigma_zz = 2.841e-02 GPa
  sigma_xx*L = 3.1756 N/m, sigma_yy*L = 0.9704 N/m
  image part of N_xx: sum 7.092e-03 N/m, formula 7.106e-03 N/m
  sigma_xx*(L - 3.35 angstrom) = 2.1118 N/m
L = 20 angstrom: sigma_xx = 1.5845 GPa, sigma_yy = 0.4819 GPa
  sigma_zz = 8.877e-04 GPa
  sigma_xx*L = 3.1690 N/m, sigma_yy*L = 0.9638 N/m
  image part of N_xx: sum 4.432e-04 N/m, formula 4.441e-04 N/m
  sigma_xx*(L - 3.35 angstrom) = 2.6382 N/m
L = 40 angstrom: sigma_xx = 0.7921 GPa, sigma_yy = 0.2408 GPa
  sigma_zz = 2.774e-05 GPa
  sigma_xx*L = 3.1685 N/m, sigma_yy*L = 0.9634 N/m
  image part of N_xx: sum 2.770e-05 N/m, formula 2.776e-05 N/m
  sigma_xx*(L - 3.35 angstrom) = 2.9032 N/m
power of L in sigma_xx, 5 to 10 angstrom: -1.04753
power of L in sigma_xx, 10 to 20 angstrom: -1.00302
power of L in sigma_xx, 20 to 40 angstrom: -1.00019
force per length across cut, L = 20 angstrom: 3.1692 N/m
unrelaxed sheet, uniform strain: 3.3951 N/m
unrelaxed sheet, across cut: 2.4528 N/m
isolated N_xx on denser k mesh: 3.1671 N/m
declared thickness (convention): 3.35 angstrom
N_xx / declared thickness: 9.458 GPa
common stress reading: 1.0 GPa
strain giving that reading at L = 10 angstrom: 0.313 %
strain giving that reading at L = 20 angstrom: 0.628 %
```
